# BSIM3 effective drain voltage at zero and at large drain bias: a program that tests the result

```python
# Result under test: the BSIM3 effective drain voltage
#   x = Vs - (Vs - V - d + sqrt((Vs - V - d)^2 + 4 d Vs)) / 2
# is zero at V = 0 and tends to Vs as V grows, for all Vs > 0, d > 0.
# V: drain-source bias, Vs: saturation voltage, d: smoothing parameter (V).
# The gap is Vs - x. Device quantities use cm, V, A, s unless named otherwise.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

mp.mp.dps = 50


def literal(V, Vs, d, root):
    """Definition of the effective drain voltage, for any number type."""
    a = Vs - V - d
    return Vs - (a + root(a * a + 4 * d * Vs)) / 2


def effective(V, Vs, d):
    """Definition evaluated with 50 digits."""
    return literal(mp.mpf(V), mp.mpf(Vs), mp.mpf(d), mp.sqrt)


def rationalized(V, Vs, d, root):
    """Smaller root of the quadratic: exact at V = 0, cancels near the knee."""
    s = V + Vs + d
    return 2 * V * Vs / (s + root(s * s - 4 * V * Vs))


def bias_for_gap(gap, Vs, d):
    return (Vs - gap) * (1 + d / gap)


# Symbolic proof of the zero and of the product form
V_, Vs_, d_ = sp.symbols("V Vs d", positive=True)
x_sym = literal(V_, Vs_, d_, sp.sqrt)
at_zero = x_sym.subs(V_, 0).replace(
    lambda e: e.is_Pow and e.exp == sp.Rational(1, 2),
    lambda e: sp.sqrt(sp.factor(e.base)))
assert sp.expand(at_zero) == 0
product = (Vs_ - x_sym) * (V_ + d_ - x_sym) - d_ * Vs_
assert sp.simplify(sp.expand(product)) == 0

# High-precision scan over many decades of the smoothing parameter
for Vs in (mp.mpf("0.05"), mp.mpf("0.6"), mp.mpf(3)):
    for k in range(-6, 7, 2):
        d = mp.mpf(10) ** k
        assert abs(effective(0, Vs, d)) < mp.mpf(10) ** -40
        far = mp.mpf(10) ** 15
        tail = far * (Vs - effective(far, Vs, d)) / (d * Vs)
        assert abs(tail - 1) < 1e-8
        slope0 = mp.diff(lambda v: effective(v, Vs, d), 0)
        assert abs(slope0 - Vs / (Vs + d)) < 1e-12
        previous = mp.mpf(0)
        for V in (mp.mpf(10) ** (mp.mpf(j) / 4) for j in range(-12, 17)):
            x = effective(V, Vs, d)
            u, w = Vs - x, V + d - x
            assert previous < x < min(V, Vs)
            assert u > d * Vs / (V + d)
            if V + d > Vs:
                assert u < d * Vs / (V + d - Vs)
            slope = mp.diff(lambda v: effective(v, Vs, d), V)
            assert abs(slope - u / (u + w)) < 1e-12
            assert abs(x - rationalized(V, Vs, d, mp.sqrt)) < 1e-35
            previous = x

# Positivity is needed, and the two limits do not commute
assert abs(effective(0, 1, -3) - (1 - 3)) < 1e-40
assert isinstance(effective(1.5, 1, -0.5), mp.mpc)
assert effective(2.5, 0.6, 1e9) < 1e-8

# Rounding at zero bias in double precision
rng = np.random.default_rng(1)
Vs_random = rng.uniform(0.05, 2.0, 5000)
d_random = rng.uniform(0.001, 0.1, 5000)
residue = np.max(np.abs(literal(0.0, Vs_random, d_random, np.sqrt)))
assert 0 < residue < 1e-14
assert np.all(rationalized(0.0, Vs_random, d_random, np.sqrt) == 0)

# Rough typical parameters of a quarter-micron silicon n-channel device
T = 300.0
length = 250e-7
tox = 5e-7
mobility = 300.0
vsat = 8e6
bulk = 1.1
overdrive = 1.0
supply = 2.5
delta = 0.01
vt = const.k * T / const.e
cox = 3.9 * const.epsilon_0 * 1e-2 / tox
esat = 2 * vsat / mobility


def pinch(vg, thermal=2 * vt):
    return (vg + thermal) / bulk


def saturation(vg, L=length, field=esat, thermal=2 * vt):
    vb = pinch(vg, thermal)
    return field * L * vb / (field * L + vb)


def charge(v, vg=overdrive):
    return cox * vg * (1 - v / pinch(vg))


def current(v):
    """Current per width (A/cm) below saturation."""
    vb = pinch(overdrive)
    return (mobility * cox * overdrive * v * (1 - v / (2 * vb))
            / (length * (1 + v / (esat * length))))


def channel_mismatch(v_end):
    """Length needed to reach the critical field at v_end, over length, minus 1."""
    i = charge(v_end) * vsat
    reach = quad(lambda v: mobility * charge(v) / i - 1 / esat, 0, v_end)[0]
    return reach / length - 1


Vs = saturation(overdrive)
Vs_channel = brentq(channel_mismatch, 1e-3, 0.999 * pinch(overdrive),
                    xtol=1e-13)
assert abs(Vs - Vs_channel) < 1e-9
i_sat = charge(Vs) * vsat
assert abs(current(Vs) / i_sat - 1) < 1e-10

conductance_ratio = (mp.diff(lambda v: current(effective(v, Vs, delta)), 0)
                     / mp.diff(current, 0))
assert abs(conductance_ratio - Vs / (Vs + delta)) < 1e-10
V_1mV = bias_for_gap(1e-3, Vs, delta)
assert abs(Vs - effective(V_1mV, Vs, delta) - 1e-3) < 1e-12

# Barrier lowering: bounded and unbounded saturation voltage
dibl = 0.03
huge = mp.mpf(10) ** 12
Vs_bounded = saturation(overdrive + dibl * huge)
assert 0 < Vs_bounded - effective(huge, Vs_bounded, delta) < 1e-10
Vs_growing = pinch(overdrive + dibl * huge)
growth = dibl / bulk
gap_growing = Vs_growing - effective(huge, Vs_growing, delta)
gap_law = delta * growth / (1 - growth)
assert abs(gap_growing / gap_law - 1) < 1e-6
shift_dibl = saturation(overdrive + dibl * supply) - Vs

# Channel shortening: field esat*cosh(y/decay) beyond the saturation point
junction = 80e-7
decay = np.sqrt(11.7 / 3.9 * tox * junction)


def shortening_error(cut):
    drop = supply - saturation(overdrive, length - cut)
    return (cut - decay * np.arcsinh(drop / (decay * esat))) / length


cut = brentq(shortening_error, 0, 0.95 * length, xtol=1e-16)
Vs_short = saturation(overdrive, length - cut)
drain_field = esat * np.cosh(cut / decay)
drop = quad(lambda y: esat * np.cosh(y / decay), 0, cut)[0]
assert abs(drop + Vs_short - supply) < 1e-7
clm_gain = charge(Vs_short) / charge(Vs) - 1

# Impact ionization with a local field and rough silicon coefficients
ionization = quad(lambda y: 7e5 * np.exp(-1.2e6 / (esat * np.cosh(y / decay))),
                  0, cut)[0]

# Series resistance, shared equally by source and drain (ohm cm)
resistance = 400e-4


def loaded_error(i):
    vg = overdrive - i * resistance / 2
    return i - charge(saturation(vg), vg) * vsat


i_loaded = brentq(loaded_error, 0, i_sat)
Vs_terminal = (saturation(overdrive - i_loaded * resistance / 2)
               + i_loaded * resistance)

# Degeneracy: all electrons in the lowest subband, two valleys, mass 0.19
states = (2 * 0.19 * const.m_e / (np.pi * const.hbar**2)
          * const.k * T * 1e-4)
sheet = cox * overdrive / const.e
filling = sheet / states
degeneracy = filling / (1 - np.exp(-filling))
eta = np.log(np.expm1(filling))
step = 1e-5
dn = (np.log1p(np.exp(eta + step)) - np.log1p(np.exp(eta - step))) / (2 * step)
assert abs(filling / dn / degeneracy - 1) < 1e-7
shift_deg = saturation(overdrive, thermal=2 * vt * degeneracy) - Vs

# Operation at 400 K with rough temperature trends
T_hot = 400.0
mobility_hot = mobility * (T_hot / T) ** -1.5
vsat_hot = 7e6
threshold_drop = 0.04
shift_hot = saturation(overdrive + threshold_drop,
                       field=2 * vsat_hot / mobility_hot,
                       thermal=2 * const.k * T_hot / const.e) - Vs

# Gate tunnelling: full gate bias over the oxide, rough barrier and mass
gate_bias = 1.5
barrier = 3.1
oxide_mass = 0.4 * const.m_e
action = quad(lambda z: 2 * np.sqrt(2 * oxide_mass * const.e
                                   * (barrier - gate_bias * z)) / const.hbar,
              0, 1)[0] * tox * 1e-2
transmission = np.exp(-action)
attempts = 1e14
gate_ratio = cox * overdrive * attempts * transmission * length / i_sat

print(f"T = {T:.0f} K, kT/q = {vt:.5f} V")
print(f"channel {length*1e7:.0f} nm, oxide {tox*1e7:.1f} nm")
print(f"mobility {mobility:.0f} cm2/Vs, vsat {vsat:.1e} cm/s")
print(f"Abulk {bulk}, overdrive {overdrive} V, supply {supply} V")
print(f"Esat = {esat*1e-6:.5f} MV/cm, Esat*L = {esat*length:.4f} V")
print(f"Vb = {pinch(overdrive):.5f} V")
print(f"Vs formula = {Vs:.6f} V, channel integral = {Vs_channel:.6f} V")
print(f"saturation current = {i_sat*0.1:.4f} mA/um")
print(f"delta = {delta} V: bias V, effective V, gap mV")
for V in (0.0, 0.05, 0.2, Vs, 1.0, supply, 10.0, 100.0):
    x = effective(V, Vs, delta)
    print(f"  {V:9.4f} {float(abs(x)):10.6f} {float(Vs-x)*1e3:10.4f}")
print("delta V, slope at 0, knee gap mV, supply gap mV, V for 1 mV")
for d in (0.001, 0.01, 0.1):
    slope = float(mp.diff(lambda v: effective(v, Vs, d), 0))
    knee = float(Vs - effective(Vs, Vs, d)) * 1e3
    end = float(Vs - effective(supply, Vs, d)) * 1e3
    print(f"  {d:5.3f} {slope:.5f} {knee:8.3f} {end:8.4f}"
          f" {bias_for_gap(1e-3, Vs, d):8.3f}")
low = delta * Vs / (supply + delta) * 1e3
high = delta * Vs / (supply + delta - Vs) * 1e3
print(f"gap bounds at supply: {low:.4f} to {high:.4f} mV")
print(f"zero-bias conductance error {100*float(conductance_ratio-1):.3f} %")
for name, V in (("knee", Vs), ("supply", supply)):
    error = float(current(effective(V, Vs, delta)) / i_sat - 1)
    print(f"current error at {name}: {100*error:.3f} %")
print(f"largest double-precision residue at V=0: {residue:.2e} V")
print(f"barrier lowering {dibl} V/V: Vs shift {shift_dibl*1e3:.2f} mV")
print(f"growing Vs: s = {growth:.5f}, limiting gap {gap_law*1e3:.4f} mV")
print(f"junction {junction*1e7:.0f} nm, decay length {decay*1e7:.2f} nm")
print(f"channel shortening {cut*1e7:.1f} nm")
print(f"  Vs shift {(Vs_short-Vs)*1e3:.1f} mV, current {100*clm_gain:+.1f} %")
print(f"drain field {drain_field*1e-6:.3f} MV/cm")
print(f"ionization per electron, local field: {ionization:.3f}")
print(f"series resistance {resistance*1e4:.0f} ohm um")
print(f"  knee shift {(Vs_terminal-Vs)*1e3:.1f} mV,"
      f" current {100*(i_loaded/i_sat-1):+.1f} %")
print(f"sheet density {sheet:.3e} /cm2, degeneracy factor {degeneracy:.3f}")
print(f"  Vs shift {shift_deg*1e3:.1f} mV")
print(f"{T_hot:.0f} K: mobility {mobility_hot:.0f} cm2/Vs,"
      f" vsat {vsat_hot:.1e} cm/s")
print(f"  threshold drop {threshold_drop} V, Vs shift {shift_hot*1e3:.1f} mV")
print(f"tunnelling: {gate_bias} V, {barrier} eV, mass 0.4, {attempts:.0e} /s")
print(f"  transmission {transmission:.1e}, gate/drain {gate_ratio:.1e}")
print("tests ok")
```

Output:

```
T = 300 K, kT/q = 0.02585 V
channel 250 nm, oxide 5.0 nm
mobility 300 cm2/Vs, vsat 8.0e+06 cm/s
Abulk 1.1, overdrive 1.0 V, supply 2.5 V
Esat = 0.05333 MV/cm, Esat*L = 1.3333 V
Vb = 0.95609 V
Vs formula = 0.556817 V, channel integral = 0.556817 V
saturation current = 0.2307 mA/um
delta = 0.01 V: bias V, effective V, gap mV
     0.0000   0.000000   556.8172
     0.0500   0.049034   507.7828
     0.2000   0.194626   362.1907
     0.5568   0.487030    69.7875
     1.0000   0.544847    11.9706
     2.5000   0.553970     2.8467
    10.0000   0.556228     0.5890
   100.0000   0.556761     0.0560
delta V, slope at 0, knee gap mV, supply gap mV, V for 1 mV
  0.001 0.99821   23.102   0.2864    1.112
  0.010 0.98236   69.788   2.8467    6.114
  0.100 0.84775  191.209  26.8983   56.138
gap bounds at supply: 2.2184 to 2.8508 mV
zero-bias conductance error -1.764 %
current error at knee: -4.504 %
current error at supply: -0.152 %
largest double-precision residue at V=0: 2.22e-16 V
barrier lowering 0.03 V/V: Vs shift 22.46 mV
growing Vs: s = 0.02727, limiting gap 0.2804 mV
junction 80 nm, decay length 34.64 nm
channel shortening 107.9 nm
  Vs shift -134.1 mV, current +33.6 %
drain field 0.602 MV/cm
ionization per electron, local field: 0.121
series resistance 400 ohm um
  knee shift 72.7 mV, current -6.6 %
sheet density 4.311e+12 /cm2, degeneracy factor 1.616
  Vs shift 9.7 mV
400 K: mobility 195 cm2/Vs, vsat 7.0e+06 cm/s
  threshold drop 0.04 V, Vs shift 88.9 mV
tunnelling: 1.5 V, 3.1 eV, mass 0.4, 1e+14 /s
  transmission 3.3e-22, gate/drain 2.5e-19
tests ok
```
